# Why self-consistent GW gaps come out large: missing electron-hole attraction

A gap calculated for a dielectric or a channel material feeds into band offsets, leakage estimates and defect levels. Quasiparticle self-consistent GW (QSGW) removes most of the dependence on the starting density functional, yet for many semiconductors its gap lies above the measured one and its electronic dielectric constant below. The two deviations are connected through the screened interaction $W$. In the usual scheme, $W$ is built in the random-phase approximation (RPA) from independent electron-hole pairs. Each pair costs the full quasiparticle energy difference, although an electron and a hole created together attract each other.

The two-level model below shows the direction of this effect and gives an example of its size, which depends on the chosen parameters. It does not show that the effect explains the whole gap error of every solid.

## The polarizability without and with attraction

Take a unit with a doubly occupied real orbital $v$ and an empty real orbital $c$. Their mean transition energy is $E=\Delta+b$, where $\Delta$ is the fundamental gap and $b$ allows for band spread. A static total field $F$ gives an electron the energy $eFx$. Its matrix element between the orbitals is $h=eFd$, with $d=\langle c|x|v\rangle$. To first order, the occupied orbital becomes $v+Cc$.

For independent pairs, perturbation theory gives $EC=-h$. With screened exchange, the potential also responds. The density matrix of each spin changes by $C[v(\mathbf r)c(\mathbf r')+c(\mathbf r)v(\mathbf r')]$, so the exchange potential acquires the matrix element $-wC$ between $c$ and $v$, where

$$
w=\iint c^2(\mathbf r)W(\mathbf r,\mathbf r')v^2(\mathbf r')
+\iint c(\mathbf r)v(\mathbf r)W(\mathbf r,\mathbf r')c(\mathbf r')v(\mathbf r').
$$

The integrals run over both positions and $W$ is taken as static. First-order perturbation theory now reads $EC=-h+wC$, hence

$$
C=-\frac{h}{E-w}=-\frac{h}{E}\left(1+\frac wE+\frac{w^2}{E^2}+\cdots\right),\qquad 0\le w<E .
$$

The series is the ladder of repeated electron-hole scattering, and RPA keeps its first term. The physical reason for the difference is that $\Delta$ is the cost of adding an electron and a hole far apart. A polarization fluctuation creates them together and recovers their attraction.

Two electrons contribute $2\times2Cd$ to the mean displacement. Multiplication by $-e$ gives the dipole $4e^2d^2F/(E-w)$. For $n$ electron pairs per volume, and without local-field corrections,

$$
\epsilon=1+\frac{S}{E-w},\qquad S=\frac{4ne^2d^2}{\varepsilon_0}.
$$

Here $\epsilon$ is the electronic dielectric constant and $S$ is an energy. At fixed gap and dipole strength, setting $w=0$ therefore underestimates $\epsilon$.

## A solvable case

Two sites with two electrons, hopping $t$, on-site repulsion $U_s$ and intersite repulsion $V_s$ allow a comparison with the exact response. The bonding and antibonding orbitals have direct and exchange integrals

$$
J=\frac{U_s+V_s}{2},\qquad K=\frac{U_s-V_s}{2}.
$$

Their Hartree-Fock energies are $-t+J$ and $t+2J-K$, so the gap is $2t+J-K=2t+V_s$.

Apply the perturbation $f(n_1-n_2)$, whose matrix element between the orbitals is $f$. The induced density produces a Hartree term $4KC$, and exchange produces $-(J+K)C=-U_sC$. Thus

$$
(2t+V_s+4K-U_s)C=-f .
$$

The induced $n_1-n_2$ is $4C$. The response, defined as $\chi=-4C/f$, is

$$
\chi_{\rm ladder}=\frac{4}{2t+U_s-V_s},\qquad
\chi_{\rm RPA}=\frac{4}{\Delta_s+2(U_s-V_s)},
$$

where RPA uses the quasiparticle gap $\Delta_s$ of the unit. Both responses include the Hartree term, but only the ladder includes the attraction.

For the exact response, let $u=U_s-V_s$. At fixed electron number the interaction is a constant plus $u$ for each doubly occupied site. The singlet with one electron per site has energy zero and couples by $-2t$ to the even ionic state at energy $u$. With $R=\sqrt{4t^2+u^2/4}$, the ground energy is $u/2-R$ and the ionic weight is $s^2=(1-u/2R)/2$. The perturbation connects the even ionic state to the odd one, at energy $u$, with matrix element $2f$. Second-order perturbation theory gives

$$
\chi=\frac{8s^2}{R+u/2}=\frac{2}{t}\left(1-\frac{u}{2t}+\cdots\right),
$$

which agrees with the ladder to first order in $u$.

The case $U_s=V_s$ isolates the fault. The interaction then depends on the total charge alone. It opens the quasiparticle gap but cannot alter the response of the neutral unit. For $t=2$ eV and $V_s=7.2$ eV, the exact and ladder responses are both $4/4=1.00$ eV$^{-1}$, while RPA gives $4/11.2=0.36$ eV$^{-1}$. The attraction is unscreened inside this small unit, so the failure is much stronger than in the solid treated below.

## How weak screening raises the gap

A slow carrier polarizes its surroundings. For one polarization mode of energy $\Omega$ and coupling $g$,

$$
\Omega a^\dagger a+g(a+a^\dagger)
=\Omega\left(a^\dagger+\frac g\Omega\right)\left(a+\frac g\Omega\right)-\frac{g^2}{\Omega}.
$$

The energy falls by $g^2/\Omega$. For a charge spread over a shell of radius $R_c$, electrostatics fixes this energy. Its self-energy is $U/2$ in vacuum and $U/(2\epsilon)$ in the medium, with $U=e^2/(4\pi\varepsilon_0R_c)$, so $g^2/\Omega=U(1-1/\epsilon)/2$. Both the added electron and the added hole gain this energy. If $E_x$ is the gap with bare exchange,

$$
\Delta=E_x-U\left(1-\frac1\epsilon\right).
$$

Too small an $\epsilon$ therefore leaves too large a gap, at fixed $E_x$ and $U$.

Exact diagonalization of three of the two-site units shows this link. Each unit is 0.2 nm long, with $t=2$ eV and $U_s=8.5$ eV; repulsion between different sites is $e^2/(4\pi\varepsilon_0r)$. The outer units are centred 0.4 nm from the middle one and point towards it, while the middle unit lies across that line. No electron hops between units. The surroundings lower the gap of the middle unit from 11.30 to 10.29 eV, by 1.01 eV.

A linear estimate follows from the energy of the two outer units. Let $D$ be the charge difference $n_1-n_2$ induced on each by the middle charge, $f$ the driving potential, and $\kappa$ the dipole coupling between them. The energy $2fD+D^2/\chi+\kappa D^2$ has the minimum $-f^2\chi/(1+\kappa\chi)$. Electron and hole together lower the gap by twice its magnitude. The exact response of a unit gives 1.02 eV, the ladder response 1.08 eV, and the RPA response 0.46 eV if the middle unit's reduced gap of 10.29 eV is also used for the outer units. Their own gap is larger, which lowers the RPA value further. In this cluster RPA misses more than half of the gap reduction.

## Self-consistency in a solid

The attraction is itself screened. Setting $w=w_0/\epsilon$, with bare attraction $w_0$, gives

$$
(\epsilon-1)\left(E-\frac{w_0}{\epsilon}\right)=S .
$$

Expanding and multiplying by $\epsilon$ yields

$$
E\epsilon^2-(E+S+w_0)\epsilon+w_0=0 .
$$

The left side equals $-S$ at $\epsilon=1$, so one root lies above one; this is the physical root. At any fixed $\epsilon>1$, the derivative of the left side with respect to $w_0$ is $1-\epsilon<0$. The curve moves down and its upper root moves up: attraction strengthens screening.

A larger gap also weakens the screening that determines it. In RPA, $1/\epsilon=E/(E+S)$, and the feedback is

$$
\gamma=\frac{d}{d\Delta}\left(\frac U\epsilon\right)=\frac{US}{(E+S)^2}.
$$

Let $\delta_0$ be the error in $U/\epsilon$ at fixed gap. For weak attraction, the self-consistent error $\delta$ obeys $\delta\simeq\delta_0+\gamma\delta$, hence $\delta\simeq\delta_0/(1-\gamma)$.

For an example in the rough regime of BaTiO$_3$, choose $R_c=0.2$ nm, which gives $U=7.2$ eV. Take the same value for $w_0$, with $E_x=9.0$ eV, $b=6.0$ eV and $S=32$ eV. Solving the gap equations numerically gives:

| Screening | $\epsilon$ | Gap (eV) |
|---|---:|---:|
| RPA | 4.39 | 3.44 |
| With attraction | 5.10 | 3.21 |

For RPA, $\epsilon=1+32/9.44=4.39$ and $\Delta=9.0-7.2(1-1/4.39)=3.44$ eV. With attraction, $w=7.2/5.10=1.41$ eV, the transition energy falls from 9.21 to 7.80 eV, and $\epsilon=1+32/7.80=5.10$.

RPA overestimates the model gap by 0.23 eV, or 7% of the ladder gap, and underestimates $\epsilon$ by 14% of its ladder value. At the fixed ladder gap the error is 0.20 eV; self-consistency supplies the rest. The feedback at the RPA solution is 0.13.

The numbers also show how errors can cancel in a one-shot calculation. With the same $S$ and $b$, RPA at a starting gap of $3.21-1.41=1.80$ eV has the transition energy 7.80 eV and so reproduces $\epsilon=5.10$. Adding the ladder to that starting point without correcting its gap would overscreen.

## When the carrier is not slow

If exciting the polarization mode gives the carrier a recoil energy $T$, second-order perturbation theory replaces $g^2/\Omega$ by $g^2/(\Omega+T)$. To find $\Omega$, assign the whole attraction to the first integral in $w$ and write $q=E-w$. The orbital response at energy $\omega$ is then the average of $-h/(q-\omega)$ and $-h/(q+\omega)$, so

$$
\epsilon(\omega)=1+\frac{Sq}{q^2-\omega^2}.
$$

Its zero is at $\Omega=\sqrt{q(q+S)}$. The polarization energy is proportional to

$$
G=\frac{S}{q+S}\,\frac{\Omega}{\Omega+T}.
$$

Differentiating its logarithm gives

$$
\frac{d\ln G}{dq}=-\frac1{q+S}+\frac{T}{2(\Omega+T)}\left(\frac1q+\frac1{q+S}\right).
$$

A small reduction of $q$ by attraction increases $G$ when this derivative is negative. Multiplying by $q+S$ and using $(q+S)/q=\epsilon$ turns the condition into $T(\epsilon+1)<2(\Omega+T)$, or

$$
T<\frac{2\Omega}{\epsilon-1}.
$$

Here $\Omega=17.6$ eV and the limit is 8.6 eV. The estimate $T=\hbar^2/(2mR_c^2)$, with the free-electron mass, is 0.95 eV. The sign is therefore safe in this example, but the size changes. Resetting $E_x$ to hold the ladder gap at 3.21 eV, recoil reduces the RPA excess to 0.18 eV. A single $T$ is a simplification. With $T=\hbar^2k^2/2m$ averaged over the field energy of the shell, about a tenth of that energy lies above the limit; the excess stays positive and falls to 0.16 eV.

Screening also weakens at short wavelength. Replacing $S$ by $S/(1+k^2\lambda^2)^2$ at wavevector $k$, with $\lambda=0.1$ nm, and averaging over the field energy of the charged shell gives an excess of 0.26 eV without recoil and 0.21 eV with it. The ladder gap is again held fixed, and so is $w=1.41$ eV. That choice understates the effect, because the attraction acts over the same short range and is also screened less. Averaging it over the same shell raises $w$ to 2.33 eV and the excess to 0.44 eV without recoil and 0.35 eV with it; refitting $S$ to keep $\epsilon=5.10$ gives 0.50 eV and about 0.4 eV. The size of the correction is thus uncertain by about a factor of two even at fixed $U$, $w_0$ and $b$.

## Comparison with BaTiO$_3$ and practical consequences

The parameters were chosen to give a gap of about 3 eV and an electronic dielectric constant of about 5, roughly the values of BaTiO$_3$; they predict neither its gap nor the size of its electron-hole correction. Other parameters with the same gap and dielectric constant can give a clearly smaller or larger correction. As a check on $S$, nine oxygen-derived electron pairs in a cubic cell of edge 0.4 nm imply $d=0.056$ nm. The oscillator strength per electron, $2mqd^2/\hbar^2$, is then 0.64. This is a plausible size, since the sum rule fixes the average over all electrons at one, although it does not cap the value for valence electrons alone. BaTiO$_3$ also breaks the model's assumption of a rigid lattice. For one longitudinal phonon of energy $\hbar\omega_L=0.09$ eV, a rough static dielectric constant $\epsilon_s=1000$ and free-electron masses, the recoil argument applied to a point carrier gives each band edge the shift

$$
\frac{e^2}{4\pi^2\varepsilon_0}\left(\frac1\epsilon-\frac1{\epsilon_s}\right)
\int_0^\infty\frac{\hbar\omega_L\,dk}{\hbar\omega_L+\hbar^2k^2/2m}.
$$

Together the two edges close the gap by 0.43 eV. This is of the same order as the electron-hole correction, which ranged from 0.16 to 0.5 eV in the variants above, so the model does not decide which effect is larger. The lattice shift grows as the square root of the carrier mass and falls by about a tenth if $\epsilon_s$ is near 50. This is a leading-order estimate at a coupling, shift divided by phonon energy, of 2.4, which is not weak. It also assigns the whole lattice response to this one phonon, although softer phonons carry part of it.

For practical work, this suggests the following sequence:

- Converge the QSGW gap, then compare dielectric constants with and without the ladder on the same bands. A clear rise identifies missing attraction as a candidate for the gap error.
- If the rise matters, put the ladder into $W$ and repeat the self-consistency. A correction at fixed gap misses the feedback.
- In polar materials, add the lattice shift before comparing with experiment. A scaling of the self-energy fitted to measured gaps can absorb both effects and need not transfer to a material with different phonons.

Vertex corrections in the self-energy itself remain outside this estimate, so a ladder-corrected $W$ is not a guarantee of the right gap.
